# Bond polarisation from a Wiberg index: a numerical check

```python
# Result under test: for one doubly occupied orbital over two centres,
# L (ligand) and M (metal), in orthonormal orbitals, the Wiberg index is
#   W = P_LM^2 = 4 p (1 - p),  so  p = (1 +- sqrt(1 - W)) / 2.
# W = 0.36 gives the shares 0.9 and 0.1 but not which centre has 0.9.
# P: spin-summed density matrix; p: share of the pair on L;
# q = p_L - p_M; delta = e_M - e_L; beta: coupling; energies in eV.
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import brentq


def upper_share(index):
    return (1 + np.sqrt(1 - index)) / 2


def levels(delta, beta):
    return np.array([[-delta / 2, beta], [beta, delta / 2]])


def density_of_lowest(h):
    c = np.linalg.eigh(h)[1][:, 0]
    return 2 * np.outer(c, c)


def correlated_pair(h, repulsion):
    """Full diagonalisation of two electrons, product basis LL LM ML MM."""
    one = np.eye(2)
    big = np.kron(h, one) + np.kron(one, h)
    big = big + repulsion * np.diag([1.0, 0.0, 0.0, 1.0])
    energy, vectors = np.linalg.eigh(big)
    amp = vectors[:, 0].reshape(2, 2)
    assert np.allclose(amp, amp.T, atol=1e-10)  # ground state is a singlet
    return 2 * amp @ amp.T, energy[1] - energy[0]


W = 0.36
p_hi = upper_share(W)
p_lo = 1 - p_hi
print(f"given Wiberg index: {W:.2f}")
print(f"square root of (1 - W): {np.sqrt(1 - W):.4f}")
print(f"larger share, smaller share: {p_hi:.4f}, {p_lo:.4f}")
print(f"populations: {2*p_hi:.4f}, {2*p_lo:.4f} electrons")
print(f"charges from one electron each: {1-2*p_hi:+.4f}, {1-2*p_lo:+.4f} e")

# Several orbitals per centre: explicit sum of squares against populations.
rng = np.random.default_rng(7)
for _ in range(20):
    a = rng.normal(size=(5, 5))
    P = density_of_lowest(a + a.T)
    share = np.trace(P[:3, :3]) / 2
    assert abs(np.sum(P[:3, 3:] ** 2) - 4 * share * (1 - share)) < 1e-12


# All ligand shares with the given index, found by a scan of the mixing angle.
def index_error(angle):
    c = np.array([np.cos(angle), np.sin(angle)])
    return (2 * np.outer(c, c))[0, 1] ** 2 - W


grid = np.linspace(0, np.pi / 2, 400)
values = [index_error(x) for x in grid]
roots = [brentq(index_error, grid[i], grid[i + 1], xtol=1e-14)
         for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]
found = sorted(np.cos(r) ** 2 for r in roots)
assert len(found) == 2
assert np.allclose(found, [p_lo, p_hi], atol=1e-10)
assert np.allclose([p_lo, p_hi], [0.1, 0.9], atol=1e-12)
print(f"ligand shares found by scan: {found[0]:.4f} and {found[1]:.4f}")

# Opposite level orders: same index, opposite polarisation.
delta, beta = 8.0, -3.0
print(f"model |delta|, beta: {delta:.1f}, {beta:.1f} eV")
results = []
for d in (delta, -delta):
    for b in (beta, -beta):
        P = density_of_lowest(levels(d, b))
        q = (P[0, 0] - P[1, 1]) / 2
        assert abs(q - d / np.sqrt(d * d + 4 * b * b)) < 1e-12
        assert abs(P[0, 1] ** 2 - 4 * b * b / (d * d + 4 * b * b)) < 1e-12
        assert abs(P[0, 1] ** 2 - W) < 1e-12
        assert P[0, 1] * b < 0
        if b == beta:
            results.append(q)
            print(f"delta {d:+.1f} eV: P_LM {P[0,1]:.4f}, "
                  f"W {P[0,1]**2:.4f}, ligand share {P[0,0]/2:.4f}, "
                  f"q {q:+.4f}")
assert abs(results[0] + results[1]) < 1e-12 and results[0] > 0.7
ratio = np.sqrt((1 - W) / W)
assert abs(ratio - delta / (2 * abs(beta))) < 1e-12
print(f"|delta|/(2|beta|) fixed by the index: {ratio:.4f}")

# Effect of rounding the index to two decimals.
slope = -1 / (4 * np.sqrt(1 - W))
step = 1e-5
numeric = (upper_share(W + step) - upper_share(W - step)) / (2 * step)
assert abs(numeric - slope) < 1e-8
print(f"slope dp/dW, upper branch: {slope:.4f}")
print(f"larger share for W = 0.365 and 0.355: "
      f"{upper_share(0.365):.4f}, {upper_share(0.355):.4f}")

# Correlation: the bare level difference keeps the mean-field orbital 90:10.
U = 5.0
bare = delta + U * (p_hi - p_lo)
p = 0.5
for _ in range(100):
    mean_field = levels(bare, beta) + U * np.diag([p, 1 - p])
    p = density_of_lowest(mean_field)[0, 0] / 2
assert abs(p - p_hi) < 1e-10
P, excitation = correlated_pair(levels(bare, beta), U)
true_share, W_corr = P[0, 0] / 2, P[0, 1] ** 2
assert abs(upper_share(W_corr) - true_share) < 0.01
print(f"repulsion, bare delta: {U:.1f}, {bare:.1f} eV")
print(f"self-consistent mean-field ligand share: {p:.4f}")
print(f"correlated pair: W {W_corr:.4f}, ligand share {true_share:.4f}")
print(f"share inferred from that W: {upper_share(W_corr):.4f}")

# Thermal excitation of the same correlated pair.
T = 500.0
kT = k_boltzmann * T / e_charge
assert excitation / kT > 50
print(f"lowest excitation: {excitation:.3f} eV")
print(f"kT at {T:.0f} K: {kT:.4f} eV, ratio {excitation/kT:.0f}")

# Strong correlation: the given index with no polarisation at all.
U_strong = 16.0
P, _ = correlated_pair(levels(0.0, beta), U_strong)
assert abs(P[0, 1] ** 2 - W) < 1e-10 and abs(P[0, 0] - 1) < 1e-10
occupations = np.linalg.eigvalsh(P)
assert occupations[0] > 0.1  # not one doubly occupied orbital
print(f"counterexample, delta 0, repulsion {U_strong:.1f} eV: "
      f"W {P[0,1]**2:.4f}, ligand share {P[0,0]/2:.4f}")
print(f"its natural occupations: {occupations[1]:.4f}, {occupations[0]:.4f}")

# Overlapping orbitals: same state, described before orthogonalisation.
s = 0.2
S = np.array([[1.0, s], [s, 1.0]])
w, v = np.linalg.eigh(S)
c = v @ np.diag(w ** -0.5) @ v.T @ np.sqrt([p_hi, p_lo])
P = 2 * np.outer(c, c)
PS = P @ S
mulliken = PS[0, 0] / 2
product = PS[0, 1] * PS[1, 0]
assert abs(np.trace(PS) - 2) < 1e-12
assert abs(product - 4 * mulliken * (1 - mulliken)) < 1e-12
assert abs(P[0, 1] ** 2 - product) > 0.05
print(f"overlap {s:.1f}: Mulliken ligand share {mulliken:.4f}")
print(f"overlap {s:.1f}: (PS)_LM (PS)_ML {product:.4f}, "
      f"raw P_LM squared {P[0,1]**2:.4f}")

# A third centre takes a small share t of the pair.
t = 0.05
root = np.sqrt((1 - t) ** 2 - W)
three = np.array([(1 - t + root) / 2, (1 - t - root) / 2, t])
c = np.sqrt(three)
P = 2 * np.outer(c, c)
assert abs(c @ c - 1) < 1e-12 and abs(P[0, 1] ** 2 - W) < 1e-12
print(f"third-centre share {t:.2f}, same W: "
      f"other shares {three[0]:.4f}, {three[1]:.4f}")

print("all assertions hold")
```

Running it gives:

```
given Wiberg index: 0.36
square root of (1 - W): 0.8000
larger share, smaller share: 0.9000, 0.1000
populations: 1.8000, 0.2000 electrons
charges from one electron each: -0.8000, +0.8000 e
ligand shares found by scan: 0.1000 and 0.9000
model |delta|, beta: 8.0, -3.0 eV
delta +8.0 eV: P_LM 0.6000, W 0.3600, ligand share 0.9000, q +0.8000
delta -8.0 eV: P_LM 0.6000, W 0.3600, ligand share 0.1000, q -0.8000
|delta|/(2|beta|) fixed by the index: 1.3333
slope dp/dW, upper branch: -0.3125
larger share for W = 0.365 and 0.355: 0.8984, 0.9016
repulsion, bare delta: 5.0, 12.0 eV
self-consistent mean-field ligand share: 0.9000
correlated pair: W 0.3726, ligand share 0.8944
share inferred from that W: 0.8960
lowest excitation: 9.132 eV
kT at 500 K: 0.0431 eV, ratio 212
counterexample, delta 0, repulsion 16.0 eV: W 0.3600, ligand share 0.5000
its natural occupations: 1.6000, 0.4000
overlap 0.2: Mulliken ligand share 0.9082
overlap 0.2: (PS)_LM (PS)_ML 0.3333, raw P_LM squared 0.1736
third-centre share 0.05, same W: other shares 0.8433, 0.1067
all assertions hold
```
